# Wavevector folding and image weights in Wannier interpolation of electron-phonon elements: a program that tests the result

```python
# Result under test (Hartree atomic units; 2D honeycomb of rigid Gaussian wells, plane waves).
# Folding: k+q = k'+G0 => c_{k+q}(G) = c_{k'}(G+G0); without the shift one gets <psi_k'|e^{-iG0.r} dV_q|psi_k>.
# Wigner-Seitz: aliased Ht_mn(R) placed on images minimising |R+T+tau_n-tau_m| with weight 1/degeneracy
# (scheme P) is exact on the grid, Hermitian, symmetric. O: origin-centred pair-independent weights,
# F: one image per class, U: unit weights. T supercell vectors, tau centres = atoms (A=0, B=1),
# g[m,n,p] electron-phonon element, p = 2*atom + direction, F_g = sum |g|^2 over m,n,p.
import numpy as np
from itertools import product
from scipy.constants import physical_constants
meV = 1e3*physical_constants['Hartree energy in eV'][0]
a, V0, sig, s_trial, ecut, N = 5.0, 3.0, 1.0, 1.0, 25.0, 4
A = a*np.array([[1, 0], [0.5, np.sqrt(3)/2]]); Ai = np.linalg.inv(A); B = 2*np.pi*Ai.T
area = abs(np.linalg.det(A)); tau = np.array([[1, 1], [2, 2]])@A/3
box = np.array(list(product(range(-10, 11), repeat=2)))
def vq(Q): return -V0*2*np.pi*sig**2*np.exp(-(Q**2).sum(-1)*sig**2/2)/area
def sphere(k): return box[((k+box@B)**2).sum(1)/2 < ecut]
def hk(k, lab):
    Q = k+lab@B; D = Q[:, None]-Q[None]
    return np.diag((Q**2).sum(1)/2)+vq(D)*sum(np.exp(-1j*D@t) for t in tau)
def solve(k, cent=tau):
    lab = sphere(k); e, c = np.linalg.eigh(hk(k, lab)); c = c[:, :2]; Q = k+lab@B
    u, s, vh = np.linalg.svd(c.conj().T@(np.exp(-(Q**2).sum(1)*s_trial**2/2)[:, None]*np.exp(-1j*Q@cent.T)))
    assert s[1] > 1e-2
    return dict(k=k, e=e[:3], lab=lab, c=c, U=u@vh, cw=c@u@vh)
def g_pw(q, lo, co, li, ci):
    Q = q+(lo[:, None]-li[None])@B; out = np.zeros((2, 2, 4), complex)
    for p in range(4):
        out[:, :, p] = co.conj().T@(-1j*Q[..., p % 2]*vq(Q)*np.exp(-1j*Q@tau[p//2]))@ci
    return out
def coarse(n, cent=tau):
    idx = np.array(list(product(range(n), repeat=2))); st = [solve(i@B/n, cent) for i in idx]
    Fm = np.exp(-2j*np.pi*idx@idx.T/n)
    Hw = np.array([s['U'].conj().T@np.diag(s['e'][:2])@s['U'] for s in st])
    return idx, st, Fm, np.einsum('kr,kmn->mnr', Fm, Hw)/n**2
def ws(d, n, scheme='P'):
    T = n*np.array(list(product(range(-2, 3), repeat=2))); R, cl, w = [], [], []
    for i, R0 in enumerate(product(range(n), repeat=2)):
        cand = np.array(R0)+T
        dist = np.linalg.norm(cand@A+(0*d if scheme == 'O' else d), axis=1)
        keep = cand[dist < dist.min()+1e-8]
        if scheme == 'F': keep = keep[:1]
        for r in keep: R.append(r); cl.append(i); w.append(1.0 if scheme == 'U' else 1/len(keep))
    return np.array(R), np.array(cl), np.array(w)
def tables(n, sch, cent=tau): return [[ws(cent[j]-cent[i], n, sch) for j in range(2)] for i in range(2)]
def phase(k, t):
    out = np.zeros(t[1].max()+1, complex); np.add.at(out, t[1], t[2]*np.exp(1j*t[0]@A@k)); return out
def Hi(k, Ht, tb): return np.array([[phase(k, tb[m][n])@Ht[m, n] for n in range(2)] for m in range(2)])
def Ei(k, Ht, tb): return np.linalg.eigvalsh(Hi(k, Ht, tb))
def psi(s, key, r): return np.exp(1j*r@(s['k']+s['lab']@B).T)@s[key]/np.sqrt(area)
def dV(r, p, Rs, ph):
    out = 0
    for R, f in zip(Rs, ph):
        rho = r-R@A-tau[p//2]
        out = out-f*V0*rho[:, p % 2]/sig**2*np.exp(-(rho**2).sum(1)/(2*sig**2))
    return out
print(f"a={a} bohr V0={V0} Ha sigma={sig} bohr trial width={s_trial} bohr Ecut={ecut} Ha N={N}")
idx, st, Fm, Ht = coarse(N); nk = N*N
print(f"area={area:.4f} bohr^2 bond={a/np.sqrt(3):.4f} bohr |b|={np.linalg.norm(B[0]):.4f} 1/bohr PW(Gamma)={len(st[0]['lab'])}")
idx8, st8, _, Ht8 = coarse(8)
gap = min(s['e'][2]-s['e'][1] for s in st8); assert gap > 0.1
print(f"Gamma bands 1-3: {np.round(st[0]['e'], 5)} Ha; min direct gap 2-3 (8x8) {gap:.4f} Ha")
# folding over all pairs, against fresh diagonalisation at the unfolded k+q
gW = np.zeros((nk, nk, 2, 2, 4), complex); gN = gW.copy(); err = 0; ncarry = 0
for ik, iq in product(range(nk), repeat=2):
    s = idx[ik]+idx[iq]; G0 = s//N; o = st[(s[0] % N)*N+s[1] % N]; i = st[ik]; q = idx[iq]@B/N
    ncarry += int(G0.any()); fr = solve(s@B/N)
    assert set(map(tuple, o['lab']-G0)) == set(map(tuple, fr['lab']))
    assert np.abs(hk(s@B/N, o['lab']-G0)@o['c']-o['c']*fr['e'][:2]).max() < 1e-10
    gW[ik, iq] = g_pw(q, o['lab']-G0, o['cw'], i['lab'], i['cw'])
    gN[ik, iq] = g_pw(q, o['lab'], o['cw'], i['lab'], i['cw'])
    err = max(err, np.abs(gW[ik, iq]-g_pw(q, fr['lab'], fr['cw'], i['lab'], i['cw'])).max())
assert err < 1e-9
print(f"pairs with G0!=0: {ncarry} of {nk*nk}; folded vs fresh Wannier-gauge g: {err:.1e} Ha/bohr")
ki, qi = np.array([3, 2]), np.array([2, 3]); s = ki+qi; G0 = s//N
i, o, q = st[ki[0]*N+ki[1]], st[(s[0] % N)*N+s[1] % N], qi@B/N
ng = 18; r = np.array(list(product(range(ng), repeat=2)))@A/ng
Rs = np.array(list(product(range(-4, 5), repeat=2))); pin, pout = psi(i, 'c', r), psi(o, 'c', r)
dv = [dV(r, p, Rs, np.exp(1j*Rs@A@q)) for p in range(4)]
quad = lambda f: np.stack([pout.conj().T@((f*d)[:, None]*pin) for d in dv], -1)*area/ng**2
gs, g0, gm = (g_pw(q, o['lab']+x*G0, o['c'], i['lab'], i['c']) for x in (-1, 0, 1))
gq = quad(1.0)
assert np.abs(gs-gq).max() < 1e-9 and np.abs(g0-quad(np.exp(-1j*r@(G0@B)))).max() < 1e-9
assert np.abs(g0-gq).max() > 1e-3 and np.abs(gm-gq).max() > 1e-3
print(f"k={ki}/{N} q={qi}/{N} -> k'={s % N}/{N} G0={G0}")
for nm, g in (('quadrature', gq), ('shift', gs), ('no shift', g0), ('wrong sign', gm)):
    print(f"  {nm}: |g_11,Ax|={abs(g[0, 0, 0]):.6f} Ha/bohr F_g={(abs(g)**2).sum():.6f} Ha^2/bohr^2")
rot = lambda t: np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
ops = [rot(n*np.pi/3)@M for M in (np.eye(2), np.diag([1., -1.])) for n in range(6)]
j = np.rint((idx@B/N)@ops[2].T@A.T/(2*np.pi)*N).astype(int) % N; j = j[:, 0]*N+j[:, 1]
dev = [np.abs(f-f[np.ix_(j, j)]).max() for f in ((abs(g)**2).sum((2, 3, 4)) for g in (gW, gN))]
assert dev[0] < 1e-9 and dev[1] > 1e-4
print(f"on-grid C3 deviation of F_g: shift {dev[0]:.1e}, no shift {dev[1]:.5f} Ha^2/bohr^2")
# real-space meaning of gt, and aliasing of Ht
gt, gtN = (np.einsum('kr,qs,kqmnp->rsmnp', Fm, Fm, g, optimize=True)/nk**2 for g in (gW, gN))
L = ng*N; rs = np.array(list(product(range(L), repeat=2)))@A/ng
w = sum(psi(x, 'cw', rs) for x in st)/nk; assert np.abs(w.imag).max() < 1e-9
w = w.real.T.reshape(2, L, L)
for m in range(2): assert np.unravel_index(w[m].argmax(), (L, L)) == ((m+1)*ng//3,)*2
Ts = N*np.array(list(product(range(-2, 3), repeat=2)))
for Re, Rp in (((0, 0), (0, 0)), ((3, 0), (0, 0)), ((1, 2), (3, 1))):
    for p in range(4):
        d = dV(rs, p, Ts+np.array(Rp), np.ones(len(Ts))).reshape(L, L)
        for m, n in product(range(2), repeat=2):
            val = (w[m]*d*np.roll(w[n], (ng*Re[0], ng*Re[1]), (0, 1))).sum()*area/ng**2
            assert abs(val-gt[Re[0]*N+Re[1], Rp[0]*N+Rp[1], m, n, p]) < 1e-9
print(f"gt_AB,Ax(0,0)={gt[0, 0, 0, 1, 0].real:.6f} Ha/bohr (matches supercell integral)")
assert np.abs(Ht8.reshape(2, 2, 2, 4, 2, 4).sum((2, 4)).reshape(2, 2, nk)-Ht).max() < 1e-10
assert np.abs(Ht.imag).max() < 1e-10
tb = {x: tables(N, x) for x in 'POFU'}
tail = [0, 0]
for m, kap in product(range(2), repeat=2):
    R, cl, _ = tb['P'][m][kap]; far = cl[np.linalg.norm(R@A+tau[kap]-tau[m], axis=1) > 8]
    tail = [max(t, np.abs(g[:, far][:, :, m, :, 2*kap:2*kap+2]).max()) for t, g in zip(tail, (gt, gtN))]
assert tail[1] > 2*tail[0]
print(f"max|gt|, atom > 8 bohr from m: shift {tail[0]:.5f}, no shift {tail[1]:.5f} Ha/bohr")
# second construction: membership in the Wigner-Seitz cell of the supercell
T3 = N*np.array(list(product(range(-3, 4), repeat=2)))@A
for m, n in product(range(2), repeat=2):
    alt = set()
    for R in product(range(-2*N, 2*N+1), repeat=2):
        x = np.array(R)@A+tau[n]-tau[m]; ds = np.linalg.norm(x-T3, axis=1); x0 = np.linalg.norm(x)
        if x0 < ds.min()+1e-8: alt.add((R, int((ds < x0+1e-8).sum())))
    R, cl, wt = tb['P'][m][n]
    assert alt == {(tuple(map(int, x)), int(round(1/y))) for x, y in zip(R, wt)}
    assert abs(sum(1/x[1] for x in alt)-nk) < 1e-12
    if m == 0: print(f"pair A{'AB'[n]}: {len(alt)} vectors, with degeneracy 1,2,3: {[sum(x[1] == z for x in alt) for z in (1, 2, 3)]}")
print(f"Ht_AA(0)={Ht[0, 0, 0].real:.6f} Ht_AB(0)={Ht[0, 1, 0].real:.6f} Ht_AA(2,0)={Ht[0, 0, 2*N].real:.6f} Ha")
k0, q0, K = np.array([.31, .17])@B, np.array([.23, -.12])@B, np.array([4*np.pi/(3*a), 0])
print("k0=(0.31,0.17) q0=(0.23,-0.12) reduced; scheme: grid error, non-Hermiticity(k0), |eigenvalue difference|(K) (complex for F) in Ha")
res = {}
for x in 'POFU':
    eg = max(np.abs(Hi(z['k'], Ht, tb[x])-z['U'].conj().T@np.diag(z['e'][:2])@z['U']).max() for z in st)
    h = Hi(k0, Ht, tb[x]); ev = np.linalg.eigvals(Hi(K, Ht, tb[x]))
    res[x] = (eg, np.abs(h-h.conj().T).max(), abs(ev[0]-ev[1]))
    print(f"  {x}: {res[x][0]:.3e} {res[x][1]:.3e} {res[x][2]:.3e}")
for x, broken in (('P', (0, 0, 0)), ('O', (0, 0, 1)), ('F', (0, 1, 1)), ('U', (1, 0, 0))):
    for val, b in zip(res[x], broken): assert (val > 1e-6) if b else (val < 1e-10)
kept = 0; devO = 0
for S in ops:
    f = [[(S@tau[m]-tau[n])@Ai for n in range(2)] for m in range(2)]
    Lm = [next(np.rint(y) for y in row if np.abs(y-np.rint(y)).max() < 1e-9) for row in f]
    same = np.allclose(Lm[0], Lm[1]); kept += same
    dP, dO = (np.abs(Ei(S@k0, Ht, tb[x])-Ei(k0, Ht, tb[x])).max() for x in 'PO'); devO = max(devO, dO)
    assert dP < 1e-10 and ((dO < 1e-10) if same else (dO > 1e-7))
print(f"operations kept by O: {kept} of {len(ops)}; largest O deviation on star of k0 {devO:.3e} Ha")
c2 = tau-np.array([[0, 0], A[0]]); H2 = coarse(N, c2)[3]
dP, dO = (np.abs(Ei(k0, H2, tables(N, x, c2))-Ei(k0, Ht, tb[x])).max() for x in 'PO')
assert dP < 1e-10 and dO > 1e-7
print(f"home cell of B moved by -a1, change at k0: P {dP:.1e}, O {dO:.3e} Ha")
pO, pP = phase(K, tb['O'][0][1]), phase(K, tb['P'][0][1]); tot = 0
print("AB classes that differ: images P | images O | Ht (Ha) | contribution to H_AB^O(K)-H_AB^P(K) (Ha)")
for c in range(nk):
    sP, sO = (sorted(tuple(map(int, y)) for y in tb[x][0][1][0][tb[x][0][1][1] == c]) for x in 'PO')
    if sP != sO:
        con = Ht[0, 1, c]*(pO[c]-pP[c]); tot += con
        print(f"  {sP} | {sO} | {Ht[0, 1, c].real:.6f} | {con:.6f}".replace(', ', ','))
assert abs(2*abs(tot)-res['O'][2]) < 1e-10
print(f"H_AB^O(K)={tot:.6f} Ha; split={res['O'][2]:.6f} Ha = {res['O'][2]*meV:.2f} meV")
eK = solve(K)['e']; assert eK[1]-eK[0] < 1e-10
dl = np.array([1e-3, 0]); v = np.mean([np.diff(solve(K+z*dl)['e'][:2])[0]/2e-3 for z in (1, -1)])
R, cl, wt = tb['O'][0][1]; kd = K.copy()
for it in range(12):
    t = wt*np.exp(1j*R@A@kd)*Ht[0, 1, cl]; gr = 1j*t@(R@A)
    kd = kd-np.linalg.solve(np.array([gr.real, gr.imag]), [t.sum().real, t.sum().imag])
dk = kd-K; gapd = np.diff(Ei(kd, Ht, tb['O']))[0]; est = res['O'][2]/(2*v); bh = (tau[1]-tau[0])*np.sqrt(3)/a
assert gapd < 1e-10 and abs(dk@bh) < 1e-9 and abs(est/np.linalg.norm(dk)-1) < 0.3  # linear-cone estimate
print(f"exact E(K)={eK[0]:.6f} Ha, P gives {Ei(K, Ht, tb['P'])[0]:.6f} Ha; exact v={v:.5f} Ha bohr")
print(f"O cone shift=({dk[0]:.6f},{dk[1]:.6f}) |dk|={np.linalg.norm(dk):.6f}, split/2v={est:.6f} 1/bohr; gap there {gapd:.1e} Ha")
ks = np.random.default_rng(1).random((20, 2))@B; ex = np.array([solve(k)['e'][:2] for k in ks]); tr = {}
for n in (4, 5, 7, 8):
    Hn = coarse(n)[3]; t2 = {x: tables(n, x) for x in 'PO'}
    sp = [np.diff(Ei(K, Hn, t2[x]))[0] for x in 'PO']; assert sp[0] < 1e-10 < sp[1]
    rms = [np.sqrt(np.mean((np.array([Ei(k, Hn, t2[x]) for k in ks])-ex)**2)) for x in 'PO']; tr[n] = [sp[1]]+rms
    print(f"N={n}: split O {sp[1]:.3e}; rms band error (20 k) P {rms[0]:.3e} O {rms[1]:.3e} Ha")
assert all(x < y for x, y in zip(tr[8], tr[4]))
def gi(k, q, t):
    return np.array([[[phase(k, t[m][n])@gt[:, :, m, n, p]@phase(q, t[m][p//2]) for p in range(4)]
                      for n in range(2)] for m in range(2)])
for x in 'PO': assert np.abs(gi(st[14]['k'], st[11]['k'], tb[x])-gW[14, 11]).max() < 1e-10
sp = [np.ptp([(abs(gi(S@k0, S@q0, tb[x]))**2).sum() for S in ops]) for x in 'PO']
assert sp[0] < 1e-10 and sp[1] > 1e-7
x1, x2 = solve(k0+q0), solve(k0); Fex = (abs(g_pw(q0, x1['lab'], x1['c'], x2['lab'], x2['c']))**2).sum()
FP, FO = ((abs(gi(k0, q0, tb[x]))**2).sum() for x in 'PO'); assert abs(FP/Fex-1) < 0.3
print(f"F_g(k0,q0): exact {Fex:.6f} P {FP:.6f} O {FO:.6f} Ha^2/bohr^2")
print(f"spread of F_g over 12 operations: P {sp[0]:.1e} O {sp[1]:.3e} Ha^2/bohr^2")
exch = lambda k, q: np.abs(gi(k, q, tb['P']).conj()-gi(k+q, -q, tb['P']).transpose(1, 0, 2)).max()
e1, e2 = exch(st[14]['k'], st[11]['k']), exch(k0, q0); assert e1 < 1e-10 and e2 > 1e-7
print(f"exchange relation violation, P: on grid {e1:.1e}, at (k0,q0) {e2:.3e} Ha/bohr")
print("OK")
```

It prints:

```
a=5.0 bohr V0=3.0 Ha sigma=1.0 bohr trial width=1.0 bohr Ecut=25.0 Ha N=4
area=21.6506 bohr^2 bond=2.8868 bohr |b|=1.4510 1/bohr PW(Gamma)=85
Gamma bands 1-3: [-2.09688 -1.5141  -0.97697] Ha; min direct gap 2-3 (8x8) 0.5371 Ha
pairs with G0!=0: 156 of 256; folded vs fresh Wannier-gauge g: 3.9e-15 Ha/bohr
k=[3 2]/4 q=[2 3]/4 -> k'=[1 1]/4 G0=[1 1]
  quadrature: |g_11,Ax|=0.318410 Ha/bohr F_g=0.822743 Ha^2/bohr^2
  shift: |g_11,Ax|=0.318410 Ha/bohr F_g=0.822743 Ha^2/bohr^2
  no shift: |g_11,Ax|=0.298679 Ha/bohr F_g=1.287249 Ha^2/bohr^2
  wrong sign: |g_11,Ax|=0.136243 Ha/bohr F_g=0.655125 Ha^2/bohr^2
on-grid C3 deviation of F_g: shift 9.1e-15, no shift 0.62440 Ha^2/bohr^2
gt_AB,Ax(0,0)=-0.157805 Ha/bohr (matches supercell integral)
max|gt|, atom > 8 bohr from m: shift 0.00373, no shift 0.06416 Ha/bohr
pair AA: 19 vectors, with degeneracy 1,2,3: [13, 6, 0]
pair AB: 21 vectors, with degeneracy 1,2,3: [12, 6, 3]
Ht_AA(0)=-1.867635 Ht_AB(0)=-0.088712 Ht_AA(2,0)=0.000650 Ha
k0=(0.31,0.17) q0=(0.23,-0.12) reduced; scheme: grid error, non-Hermiticity(k0), |eigenvalue difference|(K) (complex for F) in Ha
  P: 2.108e-15 1.369e-15 7.772e-15
  O: 2.108e-15 1.369e-15 3.617e-03
  F: 2.108e-15 1.485e-03 3.845e-03
  U: 3.617e-03 1.093e-15 9.326e-15
operations kept by O: 4 of 12; largest O deviation on star of k0 3.268e-04 Ha
home cell of B moved by -a1, change at k0: P 8.9e-16, O 1.089e-04 Ha
AB classes that differ: images P | images O | Ht (Ha) | contribution to H_AB^O(K)-H_AB^P(K) (Ha)
  [(0,-2)] | [(0,-2),(0,2)] | -0.001501 | -0.000000+0.001300j
  [(-3,1),(1,-3),(1,1)] | [(1,1)] | -0.000677 | -0.000677-0.000000j
  [(-2,0)] | [(-2,0),(2,0)] | -0.001501 | 0.000000-0.001300j
  [(-2,-1),(2,-1)] | [(2,-1)] | -0.000754 | -0.000566+0.000327j
  [(-1,-2),(-1,2)] | [(-1,2)] | -0.000754 | -0.000566-0.000327j
H_AB^O(K)=-0.001808+0.000000j Ha; split=0.003617 Ha = 98.41 meV
exact E(K)=-1.890067 Ha, P gives -1.888754 Ha; exact v=0.34827 Ha bohr
O cone shift=(-0.002625,0.004547) |dk|=0.005250, split/2v=0.005192 1/bohr; gap there 2.0e-15 Ha
N=4: split O 3.617e-03; rms band error (20 k) P 5.937e-04 O 7.830e-04 Ha
N=5: split O 6.712e-04; rms band error (20 k) P 1.787e-04 O 2.349e-04 Ha
N=7: split O 1.434e-04; rms band error (20 k) P 2.639e-05 O 3.015e-05 Ha
N=8: split O 4.839e-05; rms band error (20 k) P 1.099e-05 O 1.162e-05 Ha
F_g(k0,q0): exact 0.741968 P 0.751244 O 0.746650 Ha^2/bohr^2
spread of F_g over 12 operations: P 7.5e-15 O 2.664e-02 Ha^2/bohr^2
exchange relation violation, P: on grid 5.2e-16, at (k0,q0) 2.127e-03 Ha/bohr
OK
```
